Worked problem: wall condition and straight field lines in the intermediate state of a sphere

Statement

A tin sphere of radius a = 5 mm is modelled as an isotropic type-I superconductor with a non-magnetic normal state. Its critical field at the working temperature is assumed to be μ₀Hc = 20 mT; all numerical results belong to this model. The sphere lies in vacuum in a uniform applied field μ₀H₀ = 16 mT along z.

(a) Find the direction and magnitude of the field at a flat wall between normal (N) and superconducting (S) regions.
(b) Show that the lines of the coarse-scale field H are straight, and find how the normal volume fraction xₙ varies along them.
(c) Show that a uniform parallel H solves the equations in the sphere. Find xₙ and the range of H₀ in which this solution holds.
(d) Evaluate the pressure on a wall, xₙ, the magnetic moment, the fields at pole and equator, and the flux through the equatorial plane.
(e) Find the Gibbs energy relative to the normal sphere, and check it against the condensation energy.

Premises

SI units. The temperature is fixed, there is no transport current, and the walls move freely to equilibrium.

The N and S layers are thick compared with the penetration depth and the coherence length, and thin compared with a. Walls are locally flat. The wall energy and the energy of the field distortion where layers meet the surface are set to zero.

The microscopic induction is b = μ₀h in N and b = 0 in S. The zero-field free energy densities of the two phases define Hc:

fₙ − fₛ = μ₀Hc²/2.   (1)

Solution

(a) The wall

Let n be the unit normal pointing from N into S, and u the coordinate along n. By div b = 0 the normal component of b is continuous. It vanishes in S, so h·n = 0: the field in N is tangential.

Within the wall b is parallel to the wall and depends on u. With μ₀j = curl b, the force per volume along n is

(j × b)·n = −d/du (b²/2μ₀).

Integrate from N, where b = μ₀h, to S, where b = 0. Whatever the profile, the force per area is

p = μ₀h²/2,

directed into S. This is the magnetic pressure.

Shift the wall by δu into S. Per unit area the pressure does work p δu, and converting S into N costs the free energy (fₙ − fₛ) δu. In equilibrium the two are equal. With (1),

h·n = 0,   |h| = Hc.   (2)

For |h| > Hc the N region grows; for |h| < Hc it shrinks. By Ampère's law the wall carries a sheet current K = h × n, of magnitude Hc in equilibrium.

(b) The coarse scale

Average over many layers. The flux is confined to the fraction xₙ of the volume, so the mean induction is B = μ₀xₙh. The mean free energy density is the sum of fₛ, the cost of the normal layers and their field energy xₙμ₀h²/2:

f = fₛ + xₙμ₀Hc²/2 + B²/(2μ₀xₙ).

Minimising over xₙ at fixed B gives xₙ = |B|/(μ₀Hc), which is |h| = Hc again. At the minimum f = fₛ + Hc|B|. The coarse field is defined by H = ∂f/∂B, so

H = Hc B/|B| = h.

Thus H equals the field in the normal layers. The wall currents are counted in the magnetisation, M = B/μ₀ − H = −(1 − xₙ)H. With no transport current, the equations for 0 < xₙ < 1 are

|H| = Hc,   curl H = 0,   div(xₙH) = 0.   (3)

Use the vector identity

(H·∇)H = ∇(H²/2) − H × curl H.

The first term on the right vanishes because Hc is uniform, the second because curl H = 0. Hence

(H·∇)H = 0.   (4)

Let t = H/Hc be the unit tangent and s the arc length along a field line. Equation (4) says dt/ds = 0: the lines of H are straight.

The last of equations (3) becomes

dxₙ/ds = −xₙ div t.   (5)

To integrate it, write locally t = ∇ψ, as curl H = 0 allows. Since |∇ψ| = 1, the surfaces ψ = const are parallel surfaces with the field lines as common normals. Let R₁ and R₂ be the principal radii of curvature at s = 0, counted positive for diverging lines. At distance s they are R₁ + s and R₂ + s. A thin tube of lines then has a cross-section A ∝ (R₁ + s)(R₂ + s), so

div t = d(ln A)/ds = 1/(R₁ + s) + 1/(R₂ + s).

Equation (5) gives

xₙ(s) = xₙ(0) R₁R₂/[(R₁ + s)(R₂ + s)].   (6)

This holds as long as 0 < xₙ < 1 and the lines do not cross. It states that the flux μ₀HcxₙA in the tube is constant. For parallel lines, R₁ and R₂ → ∞, and xₙ is constant along each line. Its value on each line follows from the boundary conditions.

(c) The sphere

Try H = Hc along z throughout the interior. The first two equations (3) are satisfied, and the third requires xₙ to be independent of z.

Use spherical coordinates r, θ, with θ measured from z, and write H = −∇φ. Inside, φ = −Hc r cos θ. Outside, φ obeys Laplace's equation and tends to the applied potential −H₀r cos θ. There is no monopole term, because div B = 0. Continuity of tangential H excludes all multipoles above the dipole. So for r > a

φ = −H₀r cos θ + D a³ cos θ/r²,

where D is a constant and the magnetic moment along z is m = 4πa³D. Just outside the surface,

H_r = (H₀ + 2D) cos θ,   H_θ = −(H₀ − D) sin θ.

Just inside, H_θ = −Hc sin θ and B_r = μ₀xₙHc cos θ. Continuity of H_θ and of B_r gives

H₀ − D = Hc,   H₀ + 2D = xₙHc.

The angle has dropped out, so xₙ has the same value on every line and is uniform in the sphere. Solving,

xₙ = 3(H₀/Hc) − 2,   m = −4πa³(Hc − H₀).   (7)

All of (3) and both boundary conditions are now met. The requirement 0 < xₙ < 1 sets the range:

2Hc/3 < H₀ < Hc.   (8)

At the upper end xₙ = 1 and m = 0: the sphere is normal. Below the lower end take the Meissner state, with B = 0 inside. Then H_r = 0 just outside, so D = −H₀/2 and m = −2πa³H₀. Its surface field has magnitude (3/2)H₀ sin θ and reaches Hc on the equator at H₀ = 2Hc/3. There its moment joins that of (7) continuously.

Within the range (8), the field just outside has magnitude

|H| = Hc √(sin²θ + xₙ² cos²θ),

which is Hc on the equator and xₙHc at the poles. By (2) the walls inside are parallel to z. Their spacing does not enter f and is left undetermined.

(d) Numbers

Critical and applied fields:
Hc = 1.59 × 10⁴ A/m,   H₀ = 1.27 × 10⁴ A/m.

Pressure on a wall, equal to the condensation energy density:
p = μ₀Hc²/2 = 159 Pa.

Range (8): μ₀H₀ lies between 13.3 mT and 20 mT. The applied 16 mT is inside this range.

Normal fraction:
xₙ = 3(H₀/Hc) − 2 = 0.40.

Magnetisation and moment, with volume V = 4πa³/3 = 5.24 × 10⁻⁷ m³:
M = −(1 − xₙ)Hc = −9550 A/m,
m = MV = −0.00500 A m².
The negative sign means that the moment opposes the applied field.

The induction is 20 mT in each normal layer and just outside the equator. The mean induction inside, equal to that just outside the poles, is
B = μ₀xₙHc = 8.0 mT.

Flux through the equatorial section:
Φ = πa²B = 6.28 × 10⁻⁷ Wb.
This is a fraction 0.50 of the flux πa²μ₀H₀ through the normal sphere.

(e) Gibbs energy

At fixed temperature dG = −μ₀m dH₀, with the energy of the applied field alone left out of G. The normal sphere has m = 0, so its Gₙ is independent of H₀. At H₀ = Hc, G = Gₙ. Integrating down from there with m = −4πa³(Hc − H₀) from (7), and using V = 4πa³/3,

G − Gₙ = −(3/2)μ₀V(Hc − H₀)².   (9)

This is negative throughout the range (8), so the intermediate state lies below the normal state. At the given field G − Gₙ = −1.00 × 10⁻⁵ J.

At H₀ = 2Hc/3, equation (9) gives −μ₀VHc²/6. Continuing down to zero field on the Meissner branch, m = −(3/2)VH₀, lowers G by a further μ₀VHc²/3. In total

Gₙ − G(0) = μ₀VHc²(1/6 + 1/3) = μ₀VHc²/2 = 8.33 × 10⁻⁵ J,

which is the condensation energy (1) of the whole sphere.